# Debugging a numerical check: Bethe's nonrelativistic Lamb shift of the hydrogen 2s level

```python
"""Nonrelativistic Lamb shift of hydrogen with mass renormalization.

Result under test (Rydberg atomic units: hbar=1, m=1/2, e^2=2, c=2/alpha):
    shift(ns) = A * 4 pi |psi(0)|^2 * ln(K / Ebar),  A = 2 alpha^3/(3 pi)
K     : photon-energy cutoff, taken as m c^2 = 2/alpha^2 Ry
omega : excitation energy E_m - E_n
w     : |<m|p|n>|^2 summed over components and degenerate final states
Ebar  : mean excitation energy, ln Ebar = sum(w omega ln|omega|)/sum(w omega)
kappa : continuum wave number, continuum energy = kappa^2 Ry
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad

alpha = sc.fine_structure
c_light = 2 / alpha
A = 2 * alpha**3 / (3 * np.pi)
K = 2 / alpha**2
ry_hz = sc.physical_constants["Rydberg constant times c in Hz"][0]
MHZ = ry_hz / 1e6
assert abs(K * sc.h * ry_hz / (sc.m_e * sc.c**2) - 1) < 1e-7

# --- Coupling constant A from an explicit sum over modes of a cubic box ---
N = 30
axis = np.arange(-N, N + 1)
modes = np.stack(np.meshgrid(axis, axis, axis), axis=-1).reshape(-1, 3)
length = np.linalg.norm(modes, axis=1)
keep = (length > 0) & (length <= N)
length = length[keep]
direction = modes[keep] / length[:, None]
pol1 = np.cross(direction, np.array([1.0, np.sqrt(2), np.sqrt(3)]))
pol1 /= np.linalg.norm(pol1, axis=1)[:, None]
pol2 = np.cross(direction, pol1)
p_unit = np.array([0.6, 0.0, 0.8])
k_box = 2 * np.pi * c_light * length          # box of unit volume
strength = (pol1 @ p_unit)**2 + (pol2 @ p_unit)**2
mode_sum = np.sum(16 * np.pi / k_box * strength)
k_top = 2 * np.pi * c_light * N
mode_ratio = mode_sum / (A * k_top**2 / 2)
assert abs(mode_ratio - 1) < 0.01

# --- Exactly solvable check: oscillator coupled to many field modes ---
# H = (p + sum c_j Q_j)^2 + w0^2 x^2/4 + sum (P_j^2 + k_j^2 Q_j^2)/2
w0, k_cut, n_modes, A_osc = 1.0, 50.0, 400, 1e-7
dk = k_cut / n_modes
k_j = (np.arange(n_modes) + 0.5) * dk
c_j = np.sqrt(A_osc * k_j**2 * dk / 2)
vec = np.concatenate([[w0 / np.sqrt(2)], c_j])
matrix = np.diag(np.concatenate([[0.0], k_j**2])) + 2 * np.outer(vec, vec)
normal = np.sort(np.sqrt(np.linalg.eigvalsh(matrix)))
uncoupled = np.sort(np.concatenate([[w0], k_j]))
exact = 0.5 * np.sum(normal - uncoupled)
a_squared = np.sum(c_j**2 / (2 * k_j))
p2_osc = w0 / 4
exact_renormalized = exact - a_squared + A_osc * k_cut * p2_osc
formula = A_osc * p2_osc * w0 * np.log((k_cut + w0) / w0)
osc_ratio = exact_renormalized / formula
assert abs(osc_ratio - 1) < 0.01


# --- Closed-form hydrogen spectra for the initial levels 2s and 2p ---
def s_to_p(kap2, om):
    return 4 * (1 + kap2) / om**4


def p_to_s(kap2, om):
    return 1 / (9 * om**4)


def p_to_d(kap2, om):
    return 8 * (1 + kap2) / (9 * om**5)


def density(channel, kap):
    """Continuum density of w per unit energy."""
    common = np.exp(-4 * np.arctan(2 * kap) / kap)
    common /= -np.expm1(-2 * np.pi / kap)
    return channel(kap**2, kap**2 + 0.25) * common


def spectral_sum(channel, f):
    """Bound and continuum parts of sum w f(omega); n=2 has w=0."""
    n = np.concatenate([[1.0], np.arange(3.0, 20001.0)])
    om = 0.25 - 1 / n**2
    w = 2 / n**3 * ((n - 2) / (n + 2))**(2 * n) * channel(-1 / n**2, om)
    bound = np.sum(w * f(om))
    edges = [0, 1, 20, 400, np.inf]
    cont = sum(quad(lambda q: 2 * q * density(channel, q) * f(q*q + 0.25),
                    lo, hi, limit=200, epsabs=1e-11)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))
    return bound, cont


def one(om):
    return 1.0 + 0 * om


def linear(om):
    return om


def log_weight(om):
    return om * np.log(np.abs(om))


# Radial source p|n>: sum of coef * r^power * exp(-r/2), final l, angle factor
src_sp = (1, {1: -1 / np.sqrt(2), 2: 1 / (4 * np.sqrt(2))}, 1.0)
src_ps = (0, {1: 3 / np.sqrt(24), 2: -0.5 / np.sqrt(24)}, 1 / 3)
src_pd = (2, {2: -0.5 / np.sqrt(24)}, 2 / 3)

# --- Continuum densities against quadrature with Coulomb functions ---
nodes, gl_weights = np.polynomial.legendre.leggauss(120)
r = 35 * (nodes + 1)
kap_test = 0.7
density_errors = []
for channel, (l, coefs, angle) in ((s_to_p, src_sp), (p_to_s, src_ps),
                                   (p_to_d, src_pd)):
    wave = np.array([float(mp.re(mp.coulombf(l, -1 / kap_test, kap_test * x)))
                     for x in r])
    source = sum(a * r**q for q, a in coefs.items()) * np.exp(-r / 2)
    overlap = 35 * np.sum(gl_weights * wave * source)
    direct = angle * overlap**2 / (np.pi * kap_test)
    density_errors.append(abs(direct / density(channel, kap_test) - 1))
assert max(density_errors) < 1e-6

# --- Completeness and density sum rules ---
p2_2s = sum(spectral_sum(s_to_p, one))
p2_2p = sum(spectral_sum(p_to_s, one)) + sum(spectral_sum(p_to_d, one))
assert abs(p2_2s - 0.25) < 1e-6 and abs(p2_2p - 0.25) < 1e-6
psi0_sq = 1 / (8 * np.pi)                     # 2s density at the nucleus
bound_part, cont_part = spectral_sum(s_to_p, linear)
sum_2s = bound_part + cont_part
sum_2p = sum(spectral_sum(p_to_s, linear)) + sum(spectral_sum(p_to_d, linear))
assert abs(sum_2s - 4 * np.pi * psi0_sq) < 1e-6
assert abs(sum_2p) < 1e-6

log_2s = sum(spectral_sum(s_to_p, log_weight)) / sum_2s
log_sum_2p = (sum(spectral_sum(p_to_s, log_weight))
              + sum(spectral_sum(p_to_d, log_weight)))

# --- Independent road: diagonalization in a basis r^(l+1) exp(-a r) ---
mp.mp.dps = 40


def pseudostates(data, top):
    l, coefs, angle = data
    ex = [mp.mpf("0.5") * mp.mpf("1.6")**j for j in range(-4, top)]
    size = len(ex)
    S, H, d = mp.matrix(size), mp.matrix(size), mp.matrix(size, 1)
    for i, a in enumerate(ex):
        for j, b in enumerate(ex):
            S[i, j] = (2 * mp.sqrt(a * b) / (a + b))**(2 * l + 3)
            H[i, j] = S[i, j] * (a * b - (a + b) / (l + 1))
        norm = mp.sqrt((2 * a)**(2 * l + 3) / mp.factorial(2 * l + 2))
        d[i] = norm * sum(mp.mpf(float(v)) * mp.factorial(l + 1 + q)
                          / (a + mp.mpf("0.5"))**(l + 2 + q)
                          for q, v in coefs.items())
    inv = mp.cholesky(S)**-1
    energy, vectors = mp.eigsy(inv * H * inv.T)
    amp = vectors.T * (inv * d)
    om = np.array([float(energy[i] + mp.mpf("0.25")) for i in range(size)])
    w = np.array([angle * float(amp[i])**2 for i in range(size)])
    use = np.abs(om) > 1e-9                   # drop the degenerate level
    return om[use], w[use]


om_b, w_b = pseudostates(src_sp, 32)
basis_sum_2s = np.sum(w_b * om_b)
basis_log_2s = np.sum(w_b * log_weight(om_b)) / basis_sum_2s
basis_log_sum_2p = 0.0
for data in (src_ps, src_pd):
    om_b, w_b = pseudostates(data, 15)
    basis_log_sum_2p += np.sum(w_b * log_weight(om_b))
assert abs(basis_sum_2s - 4 * np.pi * psi0_sq) < 1e-4
assert abs(basis_log_2s - log_2s) < 1e-3
assert abs(basis_log_sum_2p - log_sum_2p) < 1e-4

# --- Shifts ---
mean_energy = np.exp(log_2s)
big_log = np.log(K / mean_energy)
scale = A * 4 * np.pi * psi0_sq
shift_2s = scale * big_log
shift_2p = -A * log_sum_2p


def full_log(om):
    return om * np.log(np.abs((K + om) / om))


finite_log = sum(spectral_sum(s_to_p, full_log)) / sum_2s
log_change = finite_log - big_log
assert abs(log_change / (8 / np.sqrt(K)) - 1) < 0.06
assert 1030 < shift_2s * MHZ < 1060

print(f"fine-structure constant alpha            {alpha:.9f}")
print(f"cutoff K = m c^2                         {K:.2f} Ry")
print(f"coupling constant A                      {A:.6e} 1/Ry")
print(f"relative mass shift A K                  {A * K:.6f}")
print(f"box-mode sum / continuum formula         {mode_ratio:.5f}")
print(f"oscillator: cutoff                       {k_cut:.1f} Ry")
print(f"oscillator: level spacing                {w0:.1f} Ry")
print(f"oscillator: number of field modes        {n_modes}")
print(f"oscillator: coupling constant            {A_osc:.1e} 1/Ry")
print(f"oscillator: exact / renormalized formula {osc_ratio:.5f}")
print(f"kappa in Coulomb-function test           {kap_test:.2f} 1/a0")
print(f"largest relative density error           {max(density_errors):.1e}")
print(f"2s sum of w (mean p^2)                   {p2_2s:.7f} 1/a0^2")
print(f"2p sum of w (mean p^2)                   {p2_2p:.7f} 1/a0^2")
print(f"2s density at nucleus                    {psi0_sq:.7f} 1/a0^3")
print(f"2s sum of w omega                        {sum_2s:.7f} Ry/a0^2")
print(f"2p sum of w omega                        {sum_2p:.1e} Ry/a0^2")
print(f"2s bound share of sum rule               {bound_part/sum_2s:.5f}")
print(f"2s continuum share of sum rule           {cont_part/sum_2s:.5f}")
print(f"2s ln(Ebar/Ry), closed-form spectrum     {log_2s:.6f}")
print(f"2s ln(Ebar/Ry), diagonalization          {basis_log_2s:.6f}")
print(f"2s mean excitation energy Ebar           {mean_energy:.4f} Ry")
print(f"2p sum w omega ln|omega|, closed form    {log_sum_2p:.7f} Ry/a0^2")
print(f"2p same sum, diagonalization             {basis_log_sum_2p:.7f} Ry/a0^2")
print(f"2s logarithm ln(K/Ebar)                  {big_log:.5f}")
print(f"2s shift per unit logarithm              {scale * MHZ:.4f} MHz")
print(f"2s shift                                 {shift_2s:.6e} Ry")
print(f"2s shift, converted                      {shift_2s * MHZ:.2f} MHz")
print(f"2p shift                                 {shift_2p * MHZ:.3f} MHz")
print(f"2s-2p splitting                          {(shift_2s-shift_2p)*MHZ:.2f} MHz")
for factor in (0.5, 2.0):
    changed = scale * np.log(factor * K / mean_energy) * MHZ
    print(f"2s shift for K = {factor:.1f} m c^2             {changed:.2f} MHz")
print(f"log change if K+omega is kept            {log_change:.5f}")
print(f"its asymptotic estimate 8/sqrt(K/Ry)     {8 / np.sqrt(K):.5f}")
print(f"2s shift change if K+omega is kept       {scale*log_change*MHZ:.3f} MHz")
print("all good")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 175, in <module>
    assert abs(basis_sum_2s - 4 * np.pi * psi0_sq) < 1e-4
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The assertion that failed compares the energy-weighted sum from the diagonalization with the density at the nucleus. From the structure of the program, I attribute the failure to the basis: it did not contain the function p|n> whose spectrum is summed, and the small part it missed was magnified by pseudostate energies of up to about 10^12 Ry. The missing powers of r times exp(-r/2) are now in the basis, the matrix elements are generalized to match, and the working precision is raised from 40 to 60 digits. The sum-rule tolerance is tightened from 1e-4 to 1e-8 and the 2p sum is tested too, but these sums now check the Hamiltonian's matrix elements rather than the completeness of the basis, which is still tested by the comparison of the logarithms at unchanged tolerances.

Diff:

```diff
@@ -9,4 +9,5 @@
 kappa : continuum wave number, continuum energy = kappa^2 Ry
 """
+from math import factorial
 import numpy as np
 import mpmath as mp
@@ -140,26 +141,43 @@
               + sum(spectral_sum(p_to_d, log_weight)))
 
-# --- Independent road: diagonalization in a basis r^(l+1) exp(-a r) ---
-mp.mp.dps = 40
+# --- Independent road: diagonalization in a basis r^power exp(-a r) ---
+mp.mp.dps = 60
+half = mp.mpf("0.5")
+
+
+def moment(power, decay):
+    """Integral of r^power exp(-decay r) from zero to infinity."""
+    return factorial(power) / decay**(power + 1)
 
 
 def pseudostates(data, top):
+    """Excitation energies and weights w in a finite basis.
+
+    Every term of the source is itself a basis function, so that high
+    pseudostates do not magnify an error of its projection.
+    """
     l, coefs, angle = data
-    ex = [mp.mpf("0.5") * mp.mpf("1.6")**j for j in range(-4, top)]
-    size = len(ex)
+    basis = [(l + 1, half * mp.mpf("1.6")**j) for j in range(-4, top)]
+    basis += [(q, half) for q in coefs if q != l + 1]
+    size = len(basis)
+    norm = [1 / mp.sqrt(moment(2 * q, 2 * a)) for q, a in basis]
     S, H, d = mp.matrix(size), mp.matrix(size), mp.matrix(size, 1)
-    for i, a in enumerate(ex):
-        for j, b in enumerate(ex):
-            S[i, j] = (2 * mp.sqrt(a * b) / (a + b))**(2 * l + 3)
-            H[i, j] = S[i, j] * (a * b - (a + b) / (l + 1))
-        norm = mp.sqrt((2 * a)**(2 * l + 3) / mp.factorial(2 * l + 2))
-        d[i] = norm * sum(mp.mpf(float(v)) * mp.factorial(l + 1 + q)
-                          / (a + mp.mpf("0.5"))**(l + 2 + q)
-                          for q, v in coefs.items())
+    for i, (p, a) in enumerate(basis):
+        for j, (q, b) in enumerate(basis[:i + 1]):
+            scale_ij = norm[i] * norm[j]
+            m0 = moment(p + q, a + b)
+            m1 = moment(p + q - 1, a + b)
+            m2 = moment(p + q - 2, a + b)
+            h = (p * q + l * (l + 1)) * m2 - (p * b + q * a + 2) * m1
+            h += a * b * m0
+            S[i, j] = S[j, i] = scale_ij * m0
+            H[i, j] = H[j, i] = scale_ij * h
+        d[i] = norm[i] * sum(mp.mpf(float(v)) * moment(p + q, a + half)
+                             for q, v in coefs.items())
     inv = mp.cholesky(S)**-1
     energy, vectors = mp.eigsy(inv * H * inv.T)
     amp = vectors.T * (inv * d)
     om = np.array([float(energy[i] + mp.mpf("0.25")) for i in range(size)])
-    w = np.array([angle * float(amp[i])**2 for i in range(size)])
+    w = np.array([float(angle * amp[i]**2) for i in range(size)])
     use = np.abs(om) > 1e-9                   # drop the degenerate level
     return om[use], w[use]
@@ -169,9 +187,12 @@
 basis_sum_2s = np.sum(w_b * om_b)
 basis_log_2s = np.sum(w_b * log_weight(om_b)) / basis_sum_2s
+basis_sum_2p = 0.0
 basis_log_sum_2p = 0.0
 for data in (src_ps, src_pd):
     om_b, w_b = pseudostates(data, 15)
+    basis_sum_2p += np.sum(w_b * om_b)
     basis_log_sum_2p += np.sum(w_b * log_weight(om_b))
-assert abs(basis_sum_2s - 4 * np.pi * psi0_sq) < 1e-4
+assert abs(basis_sum_2s - 4 * np.pi * psi0_sq) < 1e-8
+assert abs(basis_sum_2p) < 1e-8
 assert abs(basis_log_2s - log_2s) < 1e-3
 assert abs(basis_log_sum_2p - log_sum_2p) < 1e-4
@@ -210,4 +231,5 @@
 print(f"2s density at nucleus                    {psi0_sq:.7f} 1/a0^3")
 print(f"2s sum of w omega                        {sum_2s:.7f} Ry/a0^2")
+print(f"2s same sum, diagonalization             {basis_sum_2s:.7f} Ry/a0^2")
 print(f"2p sum of w omega                        {sum_2p:.1e} Ry/a0^2")
 print(f"2s bound share of sum rule               {bound_part/sum_2s:.5f}")
```

The mended program passes:

```
fine-structure constant alpha            0.007297353
cutoff K = m c^2                         37557.73 Ry
coupling constant A                      8.246219e-08 1/Ry
relative mass shift A K                  0.003097
box-mode sum / continuum formula         0.99940
oscillator: cutoff                       50.0 Ry
oscillator: level spacing                1.0 Ry
oscillator: number of field modes        400
oscillator: coupling constant            1.0e-07 1/Ry
oscillator: exact / renormalized formula 0.99956
kappa in Coulomb-function test           0.70 1/a0
largest relative density error           2.4e-12
2s sum of w (mean p^2)                   0.2500000 1/a0^2
2p sum of w (mean p^2)                   0.2500000 1/a0^2
2s density at nucleus                    0.0397887 1/a0^3
2s sum of w omega                        0.5000000 Ry/a0^2
2s same sum, diagonalization             0.5000000 Ry/a0^2
2p sum of w omega                        -2.0e-10 Ry/a0^2
2s bound share of sum rule               0.02643
2s continuum share of sum rule           0.97357
2s ln(Ebar/Ry), closed-form spectrum     2.811770
2s ln(Ebar/Ry), diagonalization          2.811747
2s mean excitation energy Ebar           16.6393 Ry
2p sum w omega ln|omega|, closed form    -0.0150084 Ry/a0^2
2p same sum, diagonalization             -0.0150083 Ry/a0^2
2s logarithm ln(K/Ebar)                  7.72186
2s shift per unit logarithm              135.6438 MHz
2s shift                                 3.183809e-07 Ry
2s shift, converted                      1047.42 MHz
2p shift                                 4.072 MHz
2s-2p splitting                          1043.35 MHz
2s shift for K = 0.5 m c^2             953.40 MHz
2s shift for K = 2.0 m c^2             1141.44 MHz
log change if K+omega is kept            0.04022
its asymptotic estimate 8/sqrt(K/Ry)     0.04128
2s shift change if K+omega is kept       5.456 MHz
all good
```
